# Gate swing that fully depletes a 20 nm p-type SnO film

## Problem

A thin-film transistor has a p-type SnO channel of thickness $t=20$ nm. The film holds $N=10^{18}$ ionised acceptors per cm³, spread uniformly, and has relative permittivity 15. The gate dielectric has capacitance $C=100$ nF/cm². The source is grounded, the drain voltage is negligibly small, and no electric field leaves the back face of the film, the face away from the gate. At first, ignore traps and charges at both faces.

1. In the depletion approximation, find how far the gate voltage must move from its flat-band value to deplete the whole film, and in which direction.
2. Find the depletion width at a smaller swing, and decide which part of the device takes most of the voltage.
3. SnO has a narrow gap, roughly 0.7 eV. Decide whether an electron layer forms at the gate side before the film is depleted, and find the thickness above which it would.
4. Estimate the fraction of the holes that remains at 300 K at the swing found in part 1.
5. Find how far interface traps, charge at the back face and the limits of the dielectric change the answer.

## Solution

### 1. The swing for full depletion

Let $x$ run from the back face, $x=0$, to the gate side, $x=t$. Let $\psi(x)$ be the electrostatic potential measured from its flat-band value. At flat band the hole charge cancels the acceptor charge everywhere and $\psi=0$. The swing is $V=V_G-V_{FB}$, where $V_G$ is the gate voltage and $V_{FB}$ its flat-band value.

Depletion means pushing holes away from the gate, which leaves the negative acceptors uncovered. Holes are positive, so the gate must become more positive: $V>0$.

In the depletion approximation, a layer of width $W$ next to the gate dielectric holds no holes, and the rest of the film is neutral. The charge density in the layer is $-qN$, with $q$ the positive elementary charge. Poisson's equation there reads

$$\frac{d^2\psi}{dx^2}=-\frac{(-qN)}{\varepsilon}=\frac{qN}{\varepsilon},$$

where $\varepsilon=15\,\varepsilon_0$. The neutral part is at $\psi=0$ and has no field, so both $\psi$ and $d\psi/dx$ vanish at the depletion edge $x=t-W$. Integrating once and then again from that edge gives

$$\frac{d\psi}{dx}=\frac{qN}{\varepsilon}\,(x-t+W),\qquad \psi=\frac{qN}{2\varepsilon}\,(x-t+W)^2 .$$

At the gate side, $x=t$, the potential is

$$\psi_s=\frac{qNW^2}{2\varepsilon}.$$

The gate must carry a charge per area $+qNW$ to balance the uncovered acceptors. A capacitor with this charge has a voltage $qNW/C$ across it, with the gate as the positive side. The swing is the sum of the two drops:

$$V=\frac{qNW}{C}+\frac{qNW^2}{2\varepsilon}. \tag{1}$$

The film is fully depleted when the edge reaches the back face, $W=t$:

$$V_{fd}=\frac{qNt}{C}+\frac{qNt^2}{2\varepsilon}. \tag{2}$$

At this point the field at $x=0$ is zero, which agrees with the condition that no field leaves the back face.

For the numbers, the acceptor sheet density is

$$Nt=10^{18}\ \text{cm}^{-3}\times 2\times10^{-6}\ \text{cm}=2\times10^{12}\ \text{cm}^{-2},$$

and the depleted charge is $qNt=0.3204$ µC/cm². The dielectric drop is

$$\frac{qNt}{C}=\frac{3.204\times10^{-7}\ \text{C/cm}^2}{1.00\times10^{-7}\ \text{F/cm}^2}=3.204\ \text{V}.$$

With $\varepsilon=15\times8.854\times10^{-14}$ F/cm, the film drop is

$$\frac{qNt^2}{2\varepsilon}=\frac{3.204\times10^{-7}\times2\times10^{-6}}{2\times15\times8.854\times10^{-14}}\ \text{V}=0.241\ \text{V}.$$

Hence

$$V_{fd}=3.204\ \text{V}+0.241\ \text{V}\approx 3.45\ \text{V},$$

in the positive direction. This is a swing, not a gate voltage. The gate voltage itself is $V_{FB}+3.45$ V.

### 2. Partial depletion and the division of the voltage

To find the width at a given swing, multiply equation (1) by $2\varepsilon/(qN)$ and collect the terms:

$$W^2+\frac{2\varepsilon}{C}W-\frac{2\varepsilon V}{qN}=0 .$$

The width must be positive, so the root with the plus sign applies:

$$W=-\frac{\varepsilon}{C}+\sqrt{\left(\frac{\varepsilon}{C}\right)^2+\frac{2\varepsilon V}{qN}} .$$

A swing of 1.371 V gives $W=8.3$ nm, and 2.417 V gives $W=14.3$ nm. These swings are 40 % and 70 % of $V_{fd}$, while the widths are 41 % and 72 % of the film. The width grows almost in proportion to the swing.

The reason is the ratio of the two drops at full depletion,

$$\frac{qNt^2/(2\varepsilon)}{qNt/C}=\frac{Ct}{2\varepsilon}=\frac{0.241}{3.204}\approx0.075 .$$

The dielectric takes 93 % of the swing. When $t\ll 2\varepsilon/C$, which is about 270 nm here, the first term of equation (2) dominates, and $V_{fd}\approx qNt/C$ is linear in the thickness and in the doping.

The opposite limit is a very large gate capacitance. With the film held fixed, the dielectric drop then vanishes and the swing falls towards the film drop, 0.24 V. Making $C$ ten times larger gives $0.320+0.241\approx0.56$ V. The sharp-edge formula is less accurate in this limit: at 300 K about 6 % of the holes remain at 0.56 V, and leaving only 2 % takes about 0.62 V. A thinner dielectric or one of higher permittivity is therefore an effective way to reduce this swing, provided that it does not leak or bring in more interface charge.

The film permittivity matters little, because it enters through the small term. With 12 in place of 15, the swing is 3.51 V.

### 3. Does an electron layer form first?

The positive gate that repels holes also attracts electrons. If they gather at the gate side in large numbers, they balance further gate charge, and the depletion edge nearly stops moving.

For Boltzmann statistics, the electron density at flat band is

$$n_0=\frac{N_cN_v}{N}\,e^{-E_g/kT},$$

where $N_c$ and $N_v$ are the effective densities of states of the two bands and $E_g$ is the gap. A potential $\psi_s$ raises the density at the gate side to $n_0e^{q\psi_s/kT}$. A common measure for the onset of a strong electron layer is that this density equals $N$. Taking the logarithm,

$$\psi_{inv}=\frac{kT}{q}\ln\frac{N}{n_0}=\frac{E_g}{q}-\frac{kT}{q}\ln\frac{N_cN_v}{N^2}.$$

Take both density-of-states masses as one electron mass, a rough choice. Then $N_c=N_v$ and $N/N_v=0.0398$ at 300 K, where $kT/q=25.85$ mV. This gives

$$\psi_{inv}=0.700\ \text{V}-2\times0.02585\ \text{V}\times\ln\frac{1}{0.0398}=0.533\ \text{V}.$$

Full depletion needs a bending of only 0.241 V, so the edge reaches the back face first. Since the bending grows as the square of the width, the thickness limit is

$$t_{max}=\sqrt{\frac{2\varepsilon\psi_{inv}}{qN}}=20\ \text{nm}\times\sqrt{\frac{0.533}{0.241}}\approx30\ \text{nm}.$$

The value depends on the rough gap: 0.6 eV gives 27 nm and 0.8 eV gives 32 nm, so the 20 nm film lies below the limit in either case. This limit is gradual, because the electron density rises continuously, but its effect is large. For a 40 nm film, equation (2) gives 7.37 V. Numerical integration of Poisson's equation with Boltzmann holes and electrons, described in part 4, shows that 23 % of the holes are still in that film at 7.37 V. If the electrons are removed from the same calculation, 0.9 % remain. The figure of 23 % treats the electrons classically. Quantum confinement and degeneracy in the thin layer at the gate side weaken that layer and lower the figure, but only to between 20 % and 21 % with the same masses. The electron layer is thus what makes equation (2) fail for the thicker film.

### 4. The holes that remain at 300 K

The depletion edge is not sharp. In equilibrium the hole density is $p=Ne^{-q\psi/kT}$. At the swing $V_{fd}$, the sharp-edge picture puts $\psi=0$ at the back face, which would leave the full density $N$ there. The picture cannot be accurate near that face.

Let $y$ be the true back potential in units of $kT/q$. Most holes near the back face are gone if $e^{-y}$ is small, so the charge density is still close to $-qN$. With zero field at $x=0$, Poisson's equation gives

$$\frac{q\psi}{kT}\approx y+\frac{x^2}{2L^2},\qquad L=\sqrt{\frac{\varepsilon kT}{q^2N}}=4.63\ \text{nm}.$$

Here $L$ is the Debye length. The remaining hole sheet density $P$ follows from a Gaussian integral. Its upper limit may be moved from $t=4.3L$ to infinity with negligible error:

$$P\approx Ne^{-y}\int_0^\infty e^{-x^2/2L^2}\,dx=NL\sqrt{\frac{\pi}{2}}\;e^{-y}. \tag{3}$$

The value of $y$ comes from the gate voltage. Integrate Poisson's equation twice from the back face, with the charge density $-q(N-p)$ and electrons neglected:

$$\psi_s=\psi(0)+\frac{q}{\varepsilon}\int_0^t(t-x)(N-p)\,dx
=\psi(0)+\frac{qNt^2}{2\varepsilon}-\frac{qP}{\varepsilon}(t-\bar x),$$

where $\bar x$ is the mean distance of the remaining holes from the back face. The dielectric drop is $q(Nt-P)/C$. Add the two drops and set the sum equal to $V_{fd}$. The terms of equation (2) cancel, which leaves

$$\psi(0)=qP\left[\frac1C+\frac{t-\bar x}{\varepsilon}\right].$$

The remaining holes cancel some acceptor charge and so save some voltage. That saved voltage appears as the potential of the back face. For the Gaussian profile,

$$\bar x=\frac{\int_0^\infty x\,e^{-x^2/2L^2}dx}{\int_0^\infty e^{-x^2/2L^2}dx}=\frac{L^2}{L\sqrt{\pi/2}}=L\sqrt{\frac{2}{\pi}}\approx3.7\ \text{nm}.$$

Insert equation (3), write $\psi(0)=y\,kT/q$, and multiply by $e^{y}q/kT$:

$$y\,e^{y}=\frac{q^2NL}{kT}\sqrt{\frac{\pi}{2}}\left[\frac1C+\frac{t-\bar x}{\varepsilon}\right]\approx\frac{0.93\ \text{V}+0.11\ \text{V}}{0.02585\ \text{V}}\approx40 .$$

The solution is $y=2.70$, and the remaining fraction is

$$\frac{P}{Nt}=\frac{L}{t}\sqrt{\frac{\pi}{2}}\;e^{-y}=0.290\times0.067\approx1.9\ \% .$$

The estimate can be replaced by a numerical solution of

$$\frac{d^2\psi}{dx^2}=\frac{qN}{\varepsilon}\left[1-e^{-q\psi/kT}+\frac{n_0}{N}\left(e^{q\psi/kT}-1\right)\right].$$

One starts at the back face with zero field and a trial potential, integrates to the gate side, and adjusts the trial value until the total swing is $V_{fd}$. This gives $y=2.72$ and a remaining fraction of 2.0 %. The potential at the gate side is 0.304 V, higher than the 0.241 V of the sharp-edge picture. At 350 K the remaining fraction at the same swing is 2.3 %.

So 3.45 V removes about 98 % of the holes. To leave 1 %, the swing must be 3.50 V.

More voltage does not empty the film without limit, because electrons arrive. In the same numerical model, with contacts that can supply electrons, the total number of carriers of both signs is smallest at a swing of 3.61 V. It is then about 1100 times smaller than the number of holes at flat band. If both density-of-states masses are doubled, this factor falls to about 390. Quantum confinement, which the model leaves out, acts the other way: with the original masses it raises the factor from 1100 to roughly 1900. The gap matters most, because the smallest carrier number varies roughly as $e^{-E_g/2kT}$: a gap smaller by 0.1 eV divides the factor by about 7, and a gap larger by 0.1 eV multiplies it by about 7. Since the gap is known only roughly here, even the order of magnitude of the factor is uncertain. The factor is a ratio of carrier numbers and should not be read as a ratio of currents, because electrons and holes can differ in mobility and in how well the contacts inject them.

### 5. Traps, back-face charge and the dielectric

**Interface traps.** Suppose the interface with the dielectric has $D_{it}$ trap levels per area and energy, spread evenly over the gap. When the potential there rises by $\psi_s$, the levels move down by $q\psi_s$ relative to the Fermi level, and those that pass it fill with electrons. The interface charge changes by $-qD_{it}\psi_s$, with $D_{it}$ counted per eV and $\psi_s$ in volts. This holds for donor-like and acceptor-like levels, since each captured electron adds $-q$ in both cases. The gate must supply the opposite charge through $C$, so the extra swing is

$$\Delta V=\frac{qD_{it}\psi_s}{C}.$$

For $D_{it}=5\times10^{12}$ cm⁻²eV⁻¹, a rough value for a defective interface, and $\psi_s=0.241$ V,

$$\Delta V=\frac{1.602\times10^{-19}\times5\times10^{12}\times0.241}{1.00\times10^{-7}}\ \text{V}\approx1.9\ \text{V}.$$

The total becomes about 5.4 V. If one asks instead for the state with 2 % of the holes left, the bending is 0.304 V and the extra swing is about 2.4 V. Both values assume that the gate moves slowly enough for the traps to fill.

**Back-face charge.** A positive charge of $10^{11}$ elementary charges per cm² at the back face repels holes from behind. In the depletion approximation it uncovers a layer of thickness $10^{11}/10^{18}$ cm $=1$ nm. The real edge is spread over a few Debye lengths, but the number of holes removed is the same. The gate then has to deplete only 19 nm, and equation (2) with this width gives 3.26 V, a reduction of 0.18 V. A negative back-face charge attracts holes and makes the film harder to empty.

**Dielectric.** If the dielectric resembles SiO₂, with relative permittivity 3.9, then $C=100$ nF/cm² means a thickness of 34.5 nm. The field in it is $3.204\ \text{V}/34.5\ \text{nm}=0.93$ MV/cm, well below a rough breakdown field of 10 MV/cm. With the 1.9 V added by the traps it is about 1.5 MV/cm, still well below. For a barrier of 3 eV and a tunnelling mass of 0.4 electron masses, both rough, the WKB integral through the tilted barrier at 0.93 MV/cm gives a transmission near $10^{-105}$. At 1.5 MV/cm it is near $10^{-66}$. Tunnelling through a defect-free dielectric is negligible at both fields. Inside the film, the bending of 0.304 V is smaller than the gap of 0.7 V, so at a small drain voltage the valence and conduction bands do not overlap in energy, and elastic band-to-band tunnelling is closed. A negative drain voltage adds to the band offset near the drain. Once its size exceeds roughly $0.7-0.3=0.4$ V, the bands can overlap there, and tunnelling may add to the off-current.

**Statistics.** Replacing Boltzmann by Fermi–Dirac statistics for the holes shifts the flat-band Fermi level by 0.4 meV, which is negligible here.

### The model and a real SnO transistor

A thickness of 20 nm, a hole density near $10^{18}$ cm⁻³ and a gate capacitance of 100 nF/cm² are plausible for a SnO thin-film transistor. The gap, masses and trap density used above are rough. SnO is a layered crystal, so its permittivity depends on direction, and the component normal to the film is the one that enters equation (2). Of the corrections estimated in part 5, interface traps give the largest: with the trap density assumed here, they move the answer from 3.45 V to more than 5 V. Gap states in the bulk of the film are left out of the model. In a real film they also capture charge as the bands bend and add to the swing. The value 3.45 V is therefore the electrostatic swing of an ideal film, and a measured turn-off voltage also contains $V_{FB}$ and the charge of traps at the interface and in the film.
